# Why an imaginary potential alone does not describe phonon scattering: a numerical check

```python
"""
Result under test: an imaginary potential -i*Gamma/2 alone is a carrier sink.
Phonon scattering conserves carriers only with the matching in-scattering term.

G: retarded Green function; A = i(G - G^dagger): spectral function
gn, gp: electron and hole correlation functions on each site, gn + gp = A
sig_in, sig_out: in- and out-scattering functions; Gamma = sig_in + sig_out
D: local phonon coupling (eV^2); nb: phonon occupation; hw: phonon energy
Contact currents are positive INTO the channel. Energies in eV, lengths in nm.
InP material values are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import exp1

# ---------- inputs ----------
mass, hw, eps_inf, eps_stat, gap = 0.08, 0.043, 9.6, 12.5, 1.34
temperature, mu, bias = 300.0, 0.02, 0.06
length, spacing, width = 40.0, 1.0, 2.5
e_ref = 0.08
kT = sc.k * temperature / sc.e
nb = 1 / np.expm1(hw / kT)
B = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
hop = B / spacing**2


def fermi(energy, level):
    return 1 / (1 + np.exp((energy - level) / kT))


def lead_sigma(energy, t):
    """Retarded self-energy of a half-infinite chain, band bottom at zero."""
    x = 1 - np.asarray(energy) / (2 * t) - 1e-12j
    return -t * (x - np.sqrt(x - 1) * np.sqrt(x + 1))


def green(energy, potential, drain_edge, gamma, t):
    """G for all energies, and the broadening by source and drain."""
    n = len(potential)
    left = lead_sigma(energy, t)
    right = lead_sigma(energy - drain_edge, t)
    diag = energy[:, None] - 2 * t - potential[None, :] + 0.5j * gamma
    diag[:, 0] -= left
    diag[:, -1] -= right
    inverse = np.zeros((len(energy), n, n), complex)
    i = np.arange(n)
    inverse[:, i, i] = diag
    inverse[:, i[:-1], i[1:]] = t
    inverse[:, i[1:], i[:-1]] = t
    return np.linalg.inv(inverse), -2 * left.imag, -2 * right.imag


# ---------- polar coupling of the lowest wire subband ----------
k_in, k_out = np.sqrt(e_ref / B), np.sqrt((e_ref - hw) / B)
polar = (sc.e / sc.epsilon_0 * 1e9) * hw / 2 * (1 / eps_inf - 1 / eps_stat)


def transverse(q):
    s = (q * width)**2 / 2
    return np.pi * np.exp(s) * exp1(s)


for q in (k_in - k_out, k_in + k_out):
    direct = quad(lambda p: 2 * np.pi * p * np.exp(-(p * width)**2 / 2)
                  / (p * p + q * q), 0, 12 / width, limit=200)[0]
    assert abs(direct / transverse(q) - 1) < 1e-6
forward = polar * transverse(k_in - k_out) / (4 * np.pi**2)
backward = polar * transverse(k_in + k_out) / (4 * np.pi**2)
back_share = backward / (forward + backward)
gamma_ref = (nb + 1) * (forward + backward) / (2 * B * k_out)
D = (forward + backward) / 2 / spacing


def site_green(energy):
    return 1 / (energy - 2 * hop - 2 * lead_sigma(energy, hop))


gamma_lattice = D * (nb + 1) * (-2 * site_green(e_ref - hw).imag)
assert abs(gamma_lattice / gamma_ref - 1) < 0.03   # lattice dispersion
real_shift = (D * ((nb + 1) * site_green(-hw) + nb * site_green(hw))).real

# ---------- one electron and one phonon mode, solved with all channels ----------
g_mode, n_ph = 0.05, 10
channel_e = e_ref - hw * np.arange(n_ph)
sig = lead_sigma(channel_e, hop)
gam = -2 * sig.imag
couple = g_mode * np.diag(np.sqrt(np.arange(1, n_ph)), 1)
full_inv = np.diag(channel_e - 2 * hop - 2 * sig) - couple - couple.T
Gm = np.linalg.inv(full_inv)
elastic_flux = (abs(-1 + 1j * gam[0] * Gm[0, 0])**2
                + abs(gam[0] * Gm[0, 0])**2)
phonon_flux = 2 * np.sum(gam[1:] * gam[0] * abs(Gm[1:, 0])**2)
sigma_eff = full_inv[0, 1:] @ np.linalg.solve(full_inv[1:, 1:], full_inv[1:, 0])
sink_flux = gam[0] * (-2 * sigma_eff.imag) * abs(
    1 / (full_inv[0, 0] - sigma_eff))**2
assert abs(elastic_flux + phonon_flux - 1) < 1e-8
assert abs(sink_flux - phonon_flux) < 1e-8 and phonon_flux > 1e-3

# ---------- one energy, uniform imaginary potential ----------
fine = 0.5
t_fine = B / fine**2
hv = 2 * t_fine * fine * np.sqrt(1 - (1 - e_ref / (2 * t_fine))**2)
ell = hv / gamma_ref


def elastic(L, returned):
    """Source current, drain current and loss; 'returned' = fraction put back."""
    n = int(round(L / fine))
    G, gl, gr = green(np.array([e_ref]), np.zeros(n), 0.0,
                      np.full((1, n), gamma_ref), t_fine)
    G = G[0]
    A = -2 * np.diag(G).imag
    M = abs(G)**2
    dens = np.linalg.solve(np.eye(n) - M * (returned * gamma_ref / A)[None, :],
                           M[:, 0] * gl[0])
    i_s, i_d = gl[0] * (A[0] - dens[0]), gr[0] * dens[-1]
    loss = (1 - returned) * gamma_ref * dens.sum()
    assert abs(i_s - i_d - loss) < 1e-8
    return i_s, i_d, loss, G, gl[0]


table = []
for L in (20.0, 40.0, 80.0, 160.0):
    sink, keep = elastic(L, 0.0), elastic(L, 1.0)
    rule_sink, rule_keep = np.exp(-L / ell), 1 / (1 + L / (2 * ell))
    assert abs(sink[1] / rule_sink - 1) < 0.03    # small edge reflection
    assert abs(keep[1] / rule_keep - 1) < 0.03
    assert abs(keep[0] - keep[1]) < 1e-8
    table.append((L, sink[1], rule_sink, keep[1], rule_keep))
sink40, partial40 = elastic(length, 0.0), elastic(length, 0.9)
psi = sink40[3][:, 0] * np.sqrt(sink40[4])
bond = 2 * t_fine * np.imag(psi[:-1].conj() * psi[1:])
assert np.allclose(np.diff(bond), -gamma_ref * abs(psi[1:-1])**2, atol=1e-9)


def two_stream(share):
    """Transmission from right- and left-going fluxes with in-scattering."""
    P = expm(np.array([[-share, share], [-share, share]]) * length / ell)
    return P[0, 0] - P[0, 1] * P[1, 0] / P[1, 1]


for share in (0.5, back_share):
    assert abs(two_stream(share) - 1 / (1 + share * length / ell)) < 1e-10


# ---------- inelastic phonons: self-consistent Born solution ----------
def shift(x, n):
    """Value at energy E + n*dE, zero outside the window."""
    y = np.zeros_like(x)
    if n > 0:
        y[:-n] = x[n:]
    else:
        y[-n:] = x[:n]
    return y


def born(volt, steps):
    dE = hw / steps
    low = -int(np.ceil(volt / dE)) - 2 * steps
    energy = (np.arange(low, int(np.ceil((mu + 10 * kT) / dE))) + 0.5) * dE
    n = int(round(length / spacing))
    pot = -volt * (np.arange(n) + 0.5) / n
    fs, fd = fermi(energy, mu), fermi(energy, mu - volt)
    unit = 2 * sc.e**2 / sc.h * dE

    def solve(gamma, sig_in):
        G, gl, gr = green(energy, pot, -volt, gamma, hop)
        A = -2 * np.diagonal(G, axis1=1, axis2=2).imag
        source = sig_in.copy()
        source[:, 0] += gl * fs
        source[:, -1] += gr * fd
        gn = np.matmul(abs(G)**2, source[:, :, None])[:, :, 0]
        spec_s = gl * (fs * A[:, 0] - gn[:, 0])
        spec_d = gr * (fd * A[:, -1] - gn[:, -1])
        return dict(A=A, gn=gn, i_s=unit * spec_s.sum(), i_d=unit * spec_d.sum(),
                    power=unit * np.sum(energy * (spec_s + spec_d)),
                    number=2 * dE / (2 * np.pi) * np.sum(gn / 1.0))

    zero = np.zeros((len(energy), n))
    ballistic = solve(zero, zero)
    gamma, sig_in = zero + 0.005, zero
    old, converged = None, False
    for count in range(1, 601):
        now = solve(gamma, sig_in)
        gn, gp = now["gn"], now["A"] - now["gn"]
        if old is not None:
            change = (abs(gn - old["gn"]).sum()
                      + abs(now["A"] - old["A"]).sum()) / gn.sum()
            if change < 1e-7:
                converged = True
                break
        old = now
        sig_in = D * ((nb + 1) * shift(gn, steps) + nb * shift(gn, -steps))
        sig_out = D * ((nb + 1) * shift(gp, -steps) + nb * shift(gp, steps))
        gamma = sig_in + sig_out
    assert converged
    sink = solve(gamma, zero)              # same G, in-scattering deleted
    sink["loss"] = unit * np.sum(gamma * sink["gn"])
    now["site_error"] = unit * abs(
        np.sum(sig_in * now["A"] - gamma * gn, axis=0)).max()
    now["spectral"] = unit * abs(
        np.sum(sig_in * now["A"] - gamma * gn, axis=1)).sum() / 2
    now["heat"] = unit * hw * D * np.sum(
        (nb + 1) * shift(gn, steps) * gp - nb * gn * shift(gp, steps))
    now["count"] = count
    now["fA"] = fs[:, None] * now["A"]
    return ballistic, now, sink


ball, keep, sink = born(bias, 16)
scale = abs(keep["i_s"])
assert abs(keep["i_s"] + keep["i_d"]) < 2e-5 * scale
assert keep["site_error"] < 2e-5 * scale
assert keep["spectral"] > 1e-2 * scale     # not conserved energy by energy
assert keep["heat"] > 0 and abs(keep["power"] / keep["heat"] - 1) < 1e-3
assert abs((sink["i_s"] + sink["i_d"]) / sink["loss"] - 1) < 1e-6
assert sink["loss"] > 1e-2 * scale and sink["number"] < keep["number"]
assert -sink["i_d"] < -keep["i_d"]

coarse = born(bias, 8)[1]
grid_change = abs(coarse["i_s"] / keep["i_s"] - 1)
assert grid_change < 0.05

_, eq_keep, eq_sink = born(0.0, 8)
assert abs(eq_keep["gn"] - eq_keep["fA"]).sum() < 1e-5 * eq_keep["fA"].sum()
assert max(abs(eq_keep["i_s"]), abs(eq_keep["i_d"])) < 1e-5 * eq_sink["loss"]
assert eq_sink["i_s"] > 0 and eq_sink["i_d"] > 0
assert abs((eq_sink["i_s"] + eq_sink["i_d"]) / eq_sink["loss"] - 1) < 1e-6

# ---------- sizes of neglected effects ----------
subband = 2 * B / width**2
alpha = (1 - mass)**2 / gap
mass_rise = 2 * alpha * (subband + e_ref)


def supply(edge):
    return np.log1p(np.exp((mu - edge) / kT))


second_source = 2 * supply(subband) / supply(0.0)
second_drain = supply(subband - bias) / supply(0.0)
lattice_v = 1 - np.sqrt(1 - e_ref / (4 * hop))

# ---------- output ----------
uA = 1e6
print(f"InP rough inputs: mass {mass} m0, LO phonon {hw*1e3:.0f} meV, gap {gap} eV")
print(f"InP rough permittivities: high-frequency {eps_inf}, static {eps_stat}")
print(f"temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV, phonon number {nb:.4f}")
print(f"length {length:.0f} nm, site spacing {spacing:.1f} nm, wire width w {width} nm")
print(f"source Fermi level above band edge {mu*1e3:.0f} meV, bias {bias*1e3:.0f} mV")
print(f"mean field {bias/length*10:.4f} MV/cm")
print(f"reference kinetic energy {e_ref*1e3:.0f} meV")
print(f"wave numbers before/after emission {k_in:.4f} / {k_out:.4f} 1/nm")
print(f"Gamma at reference energy {gamma_ref*1e3:.3f} meV")
print(f"emission rate {gamma_ref*sc.e/sc.hbar:.3e} 1/s")
print(f"local coupling D {D:.4e} eV^2")
print(f"scattering length ell {ell:.2f} nm")
print(f"one-mode model: coupling {g_mode*1e3:.0f} meV")
print(f"one-mode model: zero-phonon flux {elastic_flux:.5f} (fraction)")
print(f"one-mode model: flux with phonons {phonon_flux:.5f} (fraction)")
print(f"one-mode model: sink from imaginary part {sink_flux:.5f} (fraction)")
print("transmission: L(nm), sink, exp rule, conserving, 1/(1+L/2ell)")
for row in table:
    print("  %5.0f  %.4f  %.4f  %.4f  %.4f" % row)
print(f"sink, 40 nm: fraction of incident flux lost {sink40[2]:.4f}")
print(f"90% returned, 40 nm: lost {partial40[2]:.4f}, to drain {partial40[1]:.4f}")
print(f"ballistic source current {ball['i_s']*uA:.4f} uA")
print(f"conserving: source {keep['i_s']*uA:.4f} uA, drain {keep['i_d']*uA:.4f} uA")
print(f"conserving: relative imbalance {abs(keep['i_s']+keep['i_d'])/scale:.1e}")
print(f"conserving: current moved between energies {keep['spectral']*uA:.4f} uA")
print(f"conserving: power from contacts {keep['power']*1e9:.3f} nW")
print(f"conserving: power into phonons {keep['heat']*1e9:.3f} nW")
print(f"sink only: source {sink['i_s']*uA:.4f} uA, drain {sink['i_d']*uA:.4f} uA")
print(f"sink only: lost current {sink['loss']*uA:.4f} uA")
print(f"sink only: electrons lost {sink['loss']/sc.e:.3e} 1/s")
print(f"electrons in channel: conserving {keep['number']:.4f}, sink {sink['number']:.4f}")
print(f"zero bias, sink: source {eq_sink['i_s']*uA:.4f} uA, drain {eq_sink['i_d']*uA:.4f} uA")
print(f"zero bias, conserving: source {eq_keep['i_s']*uA:.1e} uA")
print(f"zero bias: sink filling / equilibrium filling {eq_sink['number']/eq_keep['number']:.4f}")
print(f"Born iterations at bias {keep['count']} (count)")
print(f"neglected: polar backward share {back_share:.4f}, local model 0.5 (fraction)")
print(f"two-stream T, 40 nm: local {two_stream(0.5):.4f}, polar share {two_stream(back_share):.4f}")
print(f"neglected: real self-energy at band edge {real_shift*1e3:.2f} meV")
print(f"neglected: nonparabolic mass rise {mass_rise*100:.1f} %")
print(f"subband spacing {subband*1e3:.1f} meV")
print(f"neglected: second-subband supply at source {second_source*100:.2f} %")
print(f"neglected: source flux able to reach it at drain {second_drain*100:.2f} %")
print(f"lattice velocity error at reference energy {lattice_v*100:.2f} %")
print(f"current change on halving the energy step {grid_change*100:.2f} %")
print(f"bias energy / gap {bias/gap:.4f} (ratio)")
print("finished without a failed check")
```

Printed output:

```
InP rough inputs: mass 0.08 m0, LO phonon 43 meV, gap 1.34 eV
InP rough permittivities: high-frequency 9.6, static 12.5
temperature 300 K, kT 25.85 meV, phonon number 0.2338
length 40 nm, site spacing 1.0 nm, wire width w 2.5 nm
source Fermi level above band edge 20 meV, bias 60 mV
mean field 0.0150 MV/cm
reference kinetic energy 80 meV
wave numbers before/after emission 0.4099 / 0.2787 1/nm
Gamma at reference energy 10.377 meV
emission rate 1.577e+13 1/s
local coupling D 1.1164e-03 eV^2
scattering length ell 37.42 nm
one-mode model: coupling 50 meV
one-mode model: zero-phonon flux 0.95499 (fraction)
one-mode model: flux with phonons 0.04501 (fraction)
one-mode model: sink from imaginary part 0.04501 (fraction)
transmission: L(nm), sink, exp rule, conserving, 1/(1+L/2ell)
     20  0.5866  0.5860  0.7891  0.7891
     40  0.3438  0.3434  0.6516  0.6517
     80  0.1181  0.1179  0.4832  0.4834
    160  0.0139  0.0139  0.3186  0.3187
sink, 40 nm: fraction of incident flux lost 0.6560
90% returned, 40 nm: lost 0.1003, to drain 0.6036
ballistic source current 1.8933 uA
conserving: source 1.5221 uA, drain -1.5221 uA
conserving: relative imbalance 1.6e-07
conserving: current moved between energies 0.5886 uA
conserving: power from contacts 32.593 nW
conserving: power into phonons 32.593 nW
sink only: source 2.1351 uA, drain 0.8690 uA
sink only: lost current 3.0041 uA
sink only: electrons lost 1.875e+13 1/s
electrons in channel: conserving 4.2140, sink 2.1101
zero bias, sink: source 1.3930 uA, drain 1.3930 uA
zero bias, conserving: source 2.4e-07 uA
zero bias: sink filling / equilibrium filling 0.5106
Born iterations at bias 23 (count)
neglected: polar backward share 0.1516, local model 0.5 (fraction)
two-stream T, 40 nm: local 0.6517, polar share 0.8606
neglected: real self-energy at band edge -4.76 meV
neglected: nonparabolic mass rise 29.4 %
subband spacing 152.4 meV
neglected: second-subband supply at source 1.03 %
neglected: source flux able to reach it at drain 5.12 %
lattice velocity error at reference energy 2.12 %
current change on halving the energy step 0.26 %
bias energy / gap 0.0448 (ratio)
finished without a failed check
```
